# Removing elastic image errors from fixed-cell defect energies

## What dimensions and symmetry fix

A point defect pushes on its host crystal. Seen from far away, the push is described by the elastic dipole \(P_{ij}\), a symmetric tensor with the dimension of energy. The host resists with elastic constants \(C_{ijkl}\), which are energies per volume. In a periodic supercell of volume \(V\) the defect feels the strain of its own images. In linear elasticity that strain is proportional to \(P\), and the energy is proportional to \(P\) times strain, so the image energy must have the form

\[
E_{\rm cell}-E_\infty=\frac{P^2}{CV}\times(\text{a pure number}).
\]

The number depends on the ratios of the elastic constants, the form of \(P\) and the shape of the cell, but not on its size. The error therefore falls as \(L^{-3}\) with cell edge \(L\).

The same scaling shows why the number is delicate. The strain of one dipole falls as \(R^{-3}\), while the number of images in a shell grows as \(R^2dR\). Magnitudes alone would give a logarithmically divergent sum. Cancellation between directions makes it finite, but the limit then depends on the shape of the block of images that is summed.

Throughout, the cell vectors are those of the perfect bulk, so the mean strain is zero. The defect is neutral, and stress is positive in tension. Lengths are in nm and energies in eV.

## An example by hand

Take an isotropic medium, a cubic cell and \(P_{ij}=P\delta_{ij}\). The force density of the dipole is \(f_i=-P\,\partial_i\delta(\mathbf r)\), with Fourier transform \(-iPk_i\). For a displacement along \(\mathbf k\) the stiffness is \(C_{11}k^2\), so

\[
\mathbf u(\mathbf k)=\frac{-iP\mathbf k}{C_{11}k^2},\qquad
\mathbf u(\mathbf r)=-\frac{P}{C_{11}}\nabla\frac1{4\pi r}
=\frac{P\,\hat{\mathbf r}}{4\pi C_{11}r^2},
\]

because \(1/k^2\) transforms to \(1/(4\pi r)\) and \(i\mathbf k\) to \(\nabla\). Differentiation gives the strain away from the origin,

\[
\varepsilon_{ij}(\mathbf R)=\frac{P}{4\pi C_{11}R^3}
\left(\delta_{ij}-3\hat R_i\hat R_j\right).
\]

Its trace is zero. Sum it over the images in a cubic block. Cubic symmetry makes the three diagonal elements equal and the others zero; since the trace vanishes, the whole sum vanishes. Taken at face value, there would be no image energy.

The block has, however, strained the central cell on average. By the divergence theorem, the mean strain is a surface integral of \(u_in_j\), divided by \(V\). Its trace is the flux of \(\mathbf u\) through a closed surface:

\[
\frac1V\oint\mathbf u\cdot\mathbf n\,dS
=\frac1V\,\frac{P}{4\pi C_{11}}\,4\pi=\frac{P}{C_{11}V}.
\]

Each diagonal element is one third of this. A fixed cell forbids a mean strain, so it must be subtracted:

\[
e_{ij}=0-\frac{P}{3C_{11}V}\delta_{ij}.
\]

Fourier space confirms the result. The dilatation is \(i\mathbf k\cdot\mathbf u(\mathbf k)=P/C_{11}\) for every \(\mathbf k\neq0\), and the fixed cell removes \(\mathbf k=0\). In real space this is \((P/C_{11})[\delta(\mathbf r)-1/V]\) in each cell. The delta function is the defect's own field; the images supply \(-P/(C_{11}V)\), the trace of \(e\).

The sign has a plain meaning. A defect that pushes outward is squeezed by its images, because the cell cannot expand. Its energy is raised, by \(P^2/(2C_{11}V)\) once the factor one half derived below is included.

Now sum over a flat slab, several cells thick but very much wider in \(x\) and \(y\). All the flux leaves through the \(z\) faces, so the mean strain is \(P/(C_{11}V)\) in \(zz\) and zero elsewhere. The strain \(e\) of the periodic crystal has not changed, so the uncorrected sum must be

\[
e+\text{mean}=\frac{P}{C_{11}V}\,
\mathrm{diag}\left(-\tfrac13,-\tfrac13,\tfrac23\right).
\]

The sum depends on the block; the difference between sum and mean does not.

## The energy and its factor one half

For a general medium and dipole, \(f_i=-P_{ij}\partial_j\delta(\mathbf r)\). Integration by parts gives the work term

\[
\int f_iu_i\,d^3r=P_{ij}\,\partial_ju_i(0)=P_{ij}\varepsilon_{ij}(0),
\]

where the symmetry of \(P\) selects the symmetric part of the gradient. The elastic part of the energy is

\[
E[u]=\frac12\int\varepsilon_{ij}C_{ijkl}\varepsilon_{kl}\,d^3r-P_{ij}\varepsilon_{ij}(0).
\]

The first term is quadratic in \(u\) and the second linear. Scale the equilibrium field by \(\lambda\): \(E=\lambda^2A-\lambda B\) must be stationary at \(\lambda=1\), so \(A=B/2\) and

\[
E=-\tfrac12P_{ij}\varepsilon_{ij}(0).
\]

This holds for the isolated defect and for the cell, with different fields. Each field contains the same singular self-strain, which a small smoothing of the source makes finite. It cancels in the difference and leaves the image strain \(e\):

\[
\boxed{E_\infty=E_{\rm cell}+\tfrac12P_{ij}e_{ij}}
\]

The one half arises because each pair interaction is shared by two cells. In the hand example, \(\tfrac12P\,\mathrm{tr}\,e=-P^2/(2C_{11}V)\), as stated.

The dipole comes from the same calculation. Under a small homogeneous strain \(\eta\) of the cell,

\[
E(\eta)=E(0)-P_{ij}\eta_{ij}+O(\eta^2),\qquad
\sigma_{ij}=\frac1V\frac{\partial E}{\partial\eta_{ij}}\bigg|_0=-\frac{P_{ij}}V.
\]

Hence \(P=-V\sigma\), with any residual stress of the perfect bulk cell subtracted first.

If the cell is instead relaxed to zero stress, minimize \(\tfrac12V\eta{:}C{:}\eta-P{:}\eta\). With \(S=C^{-1}\), this gives \(\eta=S{:}P/V\) and an energy lower by \(P{:}S{:}P/(2V)\). To linear order that amount must be added back before the fixed-cell correction is applied. For the isotropic example it is \(P^2/(2BV)\), with bulk modulus \(B\). The net error of the zero-stress energy is \((P^2/2V)(1/C_{11}-1/B)\), which is negative because \(B<C_{11}\) in a solid with positive shear modulus. The two cell conditions then approach \(E_\infty\) from opposite sides.

## The anisotropic dipole field

Equilibrium requires \(C_{ijkl}\partial_j\partial_lu_k+f_i=0\). Define \(K_{ik}(\mathbf k)=C_{ijkl}k_jk_l\). In Fourier space \(K\mathbf u=-iP\mathbf k\), so

\[
\partial_ju_i\;\to\;ik_ju_i=k_j\,[K^{-1}P\mathbf k]_i .
\]

This has degree zero in \(k\): its value near \(\mathbf k=0\) depends on the direction of approach. That is the Fourier form of the shape dependence.

To return to real space, write \(\mathbf k=\kappa\mathbf n\) and \(s=\mathbf n\cdot\mathbf R\). Opposite directions \(\pm\mathbf n\) combine the integrals over \(\kappa>0\) into half of integrals over the whole line:

\[
\tfrac12\!\int\!\kappa e^{i\kappa s}d\kappa=-i\pi\delta'(s),\qquad
\tfrac12\!\int\!\kappa^2e^{i\kappa s}d\kappa=-\pi\delta''(s).
\]

With the prefactor \(1/(8\pi^3)\) of the inverse transform,

\[
\mathbf u=-\frac1{8\pi^2}\int d\Omega\,K^{-1}P\mathbf n\;\delta'(s),
\]
\[
\partial_ju_i=-\frac1{8\pi^2}\int d\Omega\,n_j[K^{-1}P\mathbf n]_i\;\delta''(s).
\]

Let \(\mathbf T=\mathbf R/R\), and let \(\mathbf z\) be a unit vector normal to \(\mathbf T\) at angle \(\psi\). Then \(\mathbf n=x\mathbf T+\sqrt{1-x^2}\,\mathbf z\), \(d\Omega=dx\,d\psi\) and \(s=Rx\). The delta functions leave derivatives at \(x=0\), with factors \(-1/R^2\) and \(1/R^3\). To the order needed, \(\mathbf n\) may be replaced by \(\mathbf m=\mathbf z+t\mathbf T\): the first derivative is unaffected because the square root starts at order \(x^2\), and the second because its integrand has degree zero and \(t=x/\sqrt{1-x^2}=x+O(x^3)\).

Expand \(K(\mathbf m)=K_0+tK_1+t^2K_2\), where

\[
\begin{aligned}
(K_0)_{ik}&=C_{ijkl}z_jz_l,\qquad (K_2)_{ik}=C_{ijkl}T_jT_l,\\
(K_1)_{ik}&=C_{ijkl}(z_jT_l+T_jz_l).
\end{aligned}
\]

Solving \(K(\mathbf m)\mathbf w=P\mathbf m\) power by power gives

\[
\begin{aligned}
K_0\mathbf w_0&=P\mathbf z,\\
K_0\mathbf w_1&=P\mathbf T-K_1\mathbf w_0,\\
K_0\mathbf w_2&=-K_1\mathbf w_1-K_2\mathbf w_0 .
\end{aligned}
\]

The \(t^2\) coefficient of \(m_jw_i\) is \(z_jw_{2,i}+T_jw_{1,i}\), and its second derivative is twice that. With \(\langle\cdot\rangle\) the mean over \(\psi\), so that \(\oint d\psi=2\pi\langle\cdot\rangle\),

\[
\mathbf u=\frac{\langle\mathbf w_1\rangle}{4\pi R^2},\qquad
\varepsilon_{ij}=-\frac{\mathrm{sym}\langle w_{2,i}z_j+w_{1,i}T_j\rangle}{2\pi R^3}.
\]

For the isotropic dipole, \(\mathbf w=P\mathbf m/(C_{11}m^2)\), hence \(\mathbf w_1=P\mathbf T/C_{11}\), and the hand result returns.

## The image sum in general

Let a block contain \(M\) cells along each cell vector, with \(M\) odd and the defect at its centre. The mean strain in the central cell, including the central dipole's own field, is

\[
\bar\varepsilon=\frac1V\sum_{\mathbf R}\int_{\rm cell}\varepsilon(\mathbf r-\mathbf R)\,d^3r
=\frac1V\int_{\rm block}\varepsilon(\mathbf r)\,d^3r ,
\]

because the shifted cells tile the block. The divergence theorem gives

\[
\bar\varepsilon_{ij}=\frac1V\oint_{\partial{\rm block}}\mathrm{sym}(u_in_j)\,dS .
\]

The surface form also accounts for the singular strain at the origin. Since \(u\propto R^{-2}\) and \(dS\propto R^2\), the integral is independent of \(M\), and may be evaluated on the surface of a single cell. For an elongated block, use the surface of a block with the same proportions.

The image strain of the fixed cell is then

\[
\boxed{e=\lim_{M\to\infty}\sum_{\mathbf R\ne0}\varepsilon(\mathbf R)-\bar\varepsilon}
\]

To see that the limit exists, enlarge the block. The integral of \(\varepsilon\) over the added layer is zero, because \(\bar\varepsilon\) does not change. The layer's sum differs from this integral through the variation of \(\varepsilon\) inside each cell. Linear variation averages out about the cell centre; the quadratic part involves second derivatives, of order \(R^{-5}\). Summed outside the block, these give \(\int R^{-5}R^2dR\propto M^{-2}\). Fourth derivatives give \(M^{-4}\). Three block widths therefore determine the limit and remove both terms.

The procedure is:

1. Relax the defect at bulk cell vectors; record \(E_{\rm cell}\) and \(P=-V\sigma\).
2. Sum \(\varepsilon(\mathbf R)\) over three similar blocks and extrapolate.
3. Subtract \(\bar\varepsilon\) for that block shape.
4. Add \(\tfrac12P{:}e\) to \(E_{\rm cell}\).

A reciprocal sum reaches \(e\) by another road. Take the periodic strain without \(\mathbf k=0\), subtract the isolated self-strain, and multiply both by a filter \(\phi\) that is flat near \(k=0\) and cuts off large \(k\):

\[
e=\frac1V\sum_{\mathbf k\ne0}\varepsilon(\mathbf k)\phi(k)
-\int\frac{d^3k}{(2\pi)^3}\varepsilon(\mathbf k)\phi(k),
\]

in the limit of a distant cutoff. The two roads were compared for a triclinic cell with vectors \((1,0,0)\), \((0.15,1.1,0)\), \((0.1,-0.2,1.25)\) nm. The dipole had \(P_{xx},P_{yy},P_{zz}=5,7,9\) eV and \(P_{xy},P_{xz},P_{yz}=1,-0.7,0.4\) eV; the elastic constants are those of the next section. Relative to the largest element of \(e\), the results differ by \(4\times10^{-6}\). Making the block three times longer in one direction changes the uncorrected sum by 0.495 on the same scale, and the corrected strain by \(3\times10^{-5}\).

## A lattice defect with a known answer

A harmonic lattice provides an isolated energy that owes nothing to the correction. The model is fcc with \(a=0.35\) nm and \(C_{11},C_{12},C_{44}=250,150,120\) GPa, so \(2C_{44}/(C_{11}-C_{12})=2.4\). First neighbours are coupled by matrices \(\Phi\). For the bond \((a/2)(1,1,0)\), \(\Phi_{xx}=\Phi_{yy}=\alpha\), \(\Phi_{zz}=\beta\) and \(\Phi_{xy}=\gamma\); symmetry gives the other bonds.

At long wavelength the force-constant matrix is \(\tfrac12\sum_{\mathbf R}\Phi(\mathbf k\cdot\mathbf R)^2\), and the volume per atom is \(a^3/4\). For \(\mathbf k\parallel x\), eight bonds contribute with \((\mathbf k\cdot\mathbf R)^2=k^2a^2/4\). Their \(xx\) elements are all \(\alpha\); four \(yy\) elements are \(\alpha\) and four are \(\beta\). The mixed element, from the four bonds in the \(xy\) plane, is \(\gamma a^2k_xk_y\). Dividing by \(a^3/4\),

\[
C_{11}=\frac{4\alpha}a,\qquad C_{44}=\frac{2(\alpha+\beta)}a,\qquad
C_{12}+C_{44}=\frac{4\gamma}a .
\]

These are the constants of long waves, which are all that the fixed-cell comparison needs. The first-neighbour matrices are not invariant under rigid rotation, so a homogeneous strain of the same lattice would give different values, \(C_{12}=135\) and \(C_{44}=127.5\) GPa. The model therefore cannot serve as a test of the zero-stress route.

The defect sits at an octahedral site. Opposed forces \(F=(20,20,32)\) eV/nm push its three pairs of opposite neighbours apart, and an extra spring \(q=100\) eV/nm² joins each pair. If \(s\) is the vector of pair stretches, the net forces are \(p=F-qs\), and \(P_{ii}=ap_i\) because the pair separation is \(a\). In the 32-atom cell, \(P_{zz}\) from these forces and from the strain derivative of an explicit spring calculation agree at 9.55719 eV.

The isolated energy was found by integrating over wavevectors on meshes that avoid \(\mathbf k=0\), then extrapolating in mesh spacing. It is \(-1.143736\) eV; replacing the finest mesh by a coarser one shifts it by \(1.6\times10^{-7}\) meV.

Now take the \(3\times3\times3\) cell: 108 host atoms, edge 1.05 nm, \(V=1.1576\) nm³. Its relaxation energy is \(-1.132678\) eV, with \(P_{xx}=P_{yy}=6.370\) and \(P_{zz}=9.510\) eV. The hand formula gives a first estimate. The mean dipole is 7.417 eV and \(C_{11}=1560\) eV/nm³, so

\[
\frac{P^2}{2C_{11}V}\approx\frac{7.417^2}{2(1560)(1.1576)}\ {\rm eV}\approx15\ {\rm meV}.
\]

The full calculation for a cubic block gives, in units of \(10^{-3}\),

\[
\begin{aligned}
e_{xx}&=-0.1327-0.3743\approx-0.507,\\
e_{zz}&=0.4084-2.4302\approx-2.022 .
\end{aligned}
\]

For a block three times longer along \(z\), the same elements are \(0.8520-1.3589\) and \(-1.7309-0.2909\), again \(-0.507\) and \(-2.022\). The correction is

\[
\begin{aligned}
\tfrac12P{:}e&=\tfrac12[2(6.370)(-0.507)+9.510(-2.022)]\ {\rm meV}\\
&\approx-12.84\ {\rm meV}=-0.472\ {\rm mHa}.
\end{aligned}
\]

Without the mean-strain subtraction, the cubic block would give \(+1.10\) meV and the long block \(-2.80\) meV. Neither is close to the \(-11.06\) meV that is needed.

## What remains after the correction

The corrected energy is \(-1.145521\) eV, which is 1.78 meV below the isolated value. The raw error was 11.06 meV, so 16% remains, with opposite sign. Other cells give, in meV:

| Cell | Raw error | Residual |
|---|---:|---:|
| 2×2×2 | 38.40 | −5.30 |
| 3×3×3 | 11.06 | −1.78 |
| 4×4×4 | 4.87 | −0.54 |
| 8×8×8 | 0.655 | −0.020 |
| 3×3×5 | 4.86 | −1.16 |

The next order can be predicted. This defect has inversion symmetry, so the first correction to a point dipole, from its finite extent or from lattice dispersion, carries two more powers of \(k\). In real space that means two more powers of \(1/L\), hence \(L^{-5}\). Between edges of 8 and 16 lattice constants the raw error falls with power 2.97 and the residual with power 4.95. In this lattice a defect without inversion symmetry keeps the same order: the cross term between its dipole and the next moment of its forces is odd in \(\mathbf k\), and cancels between \(\mathbf k\) and \(-\mathbf k\). Hosts with more than one atom per primitive cell are not probed here.

Small cells are not yet in that regime: from \(2\times2\times2\) to \(3\times3\times3\) the residual falls with a power of about 2.7. From 3 to 4 the power is about 4.1, and an \(L^{-5}\) extrapolation of the two corrected energies leaves

\[
\frac{4^5(-0.543)-3^5(-1.784)}{4^5-3^5}\ {\rm meV}\approx-0.16\ {\rm meV}.
\]

An \(L^{-3}\) extrapolation of the two raw energies leaves about 0.35 meV. For the \(2\times2\times2\) and \(3\times3\times3\) cells the same two extrapolations leave about \(-1.25\) and \(-0.45\) meV, so the \(L^{-5}\) form should not be relied on for the smallest cells. If two cells of equal shape are affordable, extrapolation is thus a useful companion to the correction; with one cell, extrapolation is unavailable.

The extra springs make \(P\) depend on cell size. Let \(s=gp\), with response matrix \(g\). Then \(F=(1+qg)p\) and \(E=-\tfrac12F\cdot s\). Use \(F\) written for the isolated defect in the cell energy, and the reverse:

\[
\begin{aligned}
F\cdot s_{\rm cell}&=p_\infty^{\rm T}(1+qg_\infty)g_{\rm cell}\,p_{\rm cell},\\
F\cdot s_\infty&=p_\infty^{\rm T}g_\infty(1+qg_{\rm cell})p_{\rm cell}.
\end{aligned}
\]

The terms in \(q\) cancel on subtraction:

\[
E_{\rm cell}-E_\infty=-\tfrac12\,p_\infty^{\rm T}(g_{\rm cell}-g_\infty)\,p_{\rm cell}.
\]

One dipole should therefore be the isolated one. Using the cell's dipole twice makes an error of order \(V^{-2}\), here about \(-0.02\) meV, far below the residual.

## Beside a real metal

The lattice constant and elastic constants lie roughly in the regime of fcc nickel; the defect is a model and represents no particular impurity. Replacing the cubic constants by their Voigt isotropic average changes the correction from \(-12.84\) to \(-15.55\) meV, so anisotropy matters here. With the dipole held fixed, constants 5% softer, a rough allowance for temperature, shift it by \(-0.68\) meV; if the dipole of this model is recomputed in the softer host, the shift is about \(-0.49\) meV. Harmonicity is a strong assumption for this model defect: the isolated \(z\) pair stretches by 0.049 nm, 14% of its spacing, which is large for a harmonic description. A real core must be relaxed with its full forces, and its anharmonicity then enters through \(E_{\rm cell}\) and \(P\). Midway between defect and image along \(z\), the continuum fields of the two nearest dipoles, less the mean strain, give a strain of 1.2%; with a rough logarithmic stiffness derivative of 5, this suggests a change of about 0.8 meV in the correction. The strain itself is uncertain at this short distance, because it comes from point dipoles in a continuum and includes only the two nearest. This is only an order of magnitude: the strain is several times larger nearer the defect, so the anharmonic shift may be comparable with the 1.8 meV finite-size residual of this cell. The softening shift is smaller than that residual; the 2.7 meV change made by the isotropic average is larger. Charged defects also need an electrostatic correction, which elasticity does not supply.

The complete numerical output follows.

## Computed values

```
C11, C12, C44 (GPa): 250.0 150.0 120.0
anisotropy 2C44/(C11-C12): 2.40
lattice constant (nm): 0.35
bare pair forces x,y,z (eV/nm): 20.0 20.0 32.0
extra defect spring (eV/nm^2): 100
triclinic test, real vs reciprocal, relative: 4.0e-06
triclinic shape change, uncorrected, relative: 0.495
triclinic shape change, corrected, relative: 3.3e-05
32-atom cell Pzz from stress (eV): 9.55719
32-atom cell Pzz from forces (eV): 9.55719
isolated relaxation energy (eV): -1.143736
its mesh convergence shift (meV): 1.6e-07
isolated Pxx, Pzz (eV): 6.3663 9.4903
--- worked 3x3x3 cell, 108 host atoms ---
edge (nm), volume (nm^3): 1.05 1.1576
cell relaxation energy (eV): -1.132678
Pxx, Pzz (eV): 6.3701 9.5096
cube block sum xx, zz (1e-3): -0.1327 0.4084
cube mean strain xx, zz (1e-3): 0.3743 2.4302
needle block sum xx, zz (1e-3): 0.8520 -1.7309
needle mean strain xx, zz (1e-3): 1.3589 0.2909
image strain xx, zz (1e-3): -0.5069 -2.0218
uncorrected cube sum energy (meV): 1.096
uncorrected needle sum energy (meV): -2.803
correction (meV): -12.843
correction (mHa): -0.4720
corrected energy (eV): -1.145521
--- cell: raw error, correction, residual (meV) ---
2x2x2: 38.39823 -43.70283 -5.30460
3x3x3: 11.05817 -12.84257 -1.78440
4x4x4: 4.86516 -5.40768 -0.54253
6x6x6: 1.51960 -1.60066 -0.08106
8x8x8: 0.65516 -0.67510 -0.01995
16x16x16: 0.08373 -0.08437 -0.00065
3x3x5: 4.85519 -6.01235 -1.15716
8x8x12: 0.40199 -0.41279 -0.01080
raw error decay power, 8 to 16: 2.968
residual decay power, 8 to 16: 4.950
--- neglected effects, 3x3x3 cell ---
Voigt isotropic correction (meV): -15.553
shift from 5% softer C (meV): -0.676
polarizability part (meV): -0.0215
largest midpoint strain (percent): 1.202
rough stiffness log-derivative: 5
rough anharmonic shift (meV): 0.772
isolated z-pair stretch (nm): 0.0488
z-pair stretch over spacing (percent): 13.96
```
